# Why the Arrhenius slope of ferroelectric retention exceeds the barrier: test program

```python
# Result under test: if tau = tau0*exp(U/kT) with constant tau0 and
# U = U0*(1-T/Tc)^2, the local Arrhenius slope Ea = k d(ln tau)/d(1/T)
# equals U0*(1-T^2/Tc^2) and exceeds U for 0 < T < Tc.
# The barrier is found from the Landau energy density
#   f = a/2 P^2 + b/4 P^4 + E P,  a = a0*(T-Tc),
# times a fixed volume; E is a field opposing the stored state P > 0.
# Symbols: T temperature (K), Tc Curie temperature, P polarization (C/m^2),
# U barrier (eV), tau retention time (s), t = T/Tc.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

q = const.e
k_eV = const.k / q
eps0 = const.epsilon_0

# Inputs (rough material values, chosen barrier and attempt time)
Tc, T_ref = 900.0, 300.0
P_ref, chi_ref = 0.50, 45.0
U0, tau0 = 4.0, 1e-12
T_bake1, T_bake2, T_mid, T_use = 390.0, 410.0, 400.0, 358.0
E_opp = 1e7            # V/m
wall_ref = 0.030       # J/m^2 at T_ref
spread = 0.05          # relative spread of switching volume

# Landau coefficients and the volume that gives U0
a0 = 1 / (2 * eps0 * chi_ref * (Tc - T_ref))
b = a0 * (Tc - T_ref) / P_ref**2
volume = U0 * q / (a0**2 * Tc**2 / (4 * b))


def stationary(T, E=0.0):
    return np.sort(np.roots([b, 0.0, a0 * (T - Tc), E]).real)


def energy(P, T, E=0.0):
    return volume * (a0 * (T - Tc) / 2 * P**2 + b / 4 * P**4 + E * P) / q


def barrier(T, E=0.0):
    """Energy from the stored well (largest P) to the hilltop, in eV."""
    _, top, well = stationary(T, E)
    return energy(top, T, E) - energy(well, T, E)


def ln_tau(T, E=0.0):
    return np.log(tau0) + barrier(T, E) / (k_eV * T)


def slope(log_time, T, rel=1e-3):
    """k d(log_time)/d(1/T) by central difference, in eV."""
    x = 1 / T
    h = rel * x
    return k_eV * (log_time(1 / (x + h)) - log_time(1 / (x - h))) / (2 * h)


# The coefficients reproduce the small-field susceptibility
dE = 1e5
chi_num = (stationary(T_ref, -dE)[2] - stationary(T_ref, dE)[2]) / (2 * dE * eps0)
assert abs(chi_num / chi_ref - 1) < 1e-5

# Barrier law, slope law and inequality over the whole range
for T in np.linspace(20, 890, 59):
    t = T / Tc
    assert abs(barrier(T) - U0 * (1 - t)**2) < 1e-9
    Ea_num = slope(ln_tau, T)
    # central-difference truncation is about U0*t^2*1e-6
    assert abs(Ea_num - U0 * (1 - t**2)) < 2e-5
    assert Ea_num > barrier(T)

# Largest excess lies at Tc/2 and equals U0/2
T_grid = np.arange(50.0, 880.0, 5.0)
excess_grid = np.array([slope(ln_tau, T) - barrier(T) for T in T_grid])
T_peak = T_grid[np.argmax(excess_grid)]
assert abs(T_peak - Tc / 2) < 5.1
assert abs(excess_grid.max() - U0 / 2) < 1e-4

# Local values and intercept of the tangent
t = T_mid / Tc
U_mid = barrier(T_mid)
Ea_mid = slope(ln_tau, T_mid)
kT = k_eV * T_mid
ln_tau_app = ln_tau(T_mid) - Ea_mid / kT
ln_mix = 2 * U0 * (1 - t) / (k_eV * Tc)
assert abs(ln_tau_app - (np.log(tau0) - ln_mix)) < 1e-3

# Two bakes and straight-line extrapolation to the use temperature
y1, y2 = ln_tau(T_bake1), ln_tau(T_bake2)
s12 = (y1 - y2) / (1 / T_bake1 - 1 / T_bake2)
Ea_two = k_eV * s12
assert abs(Ea_two - U0 * (1 - T_bake1 * T_bake2 / Tc**2)) < 1e-8
ln_line = y1 + s12 * (1 / T_use - 1 / T_bake1)
gap = ln_tau(T_use) - ln_line
gap_formula = U0 * (T_bake1 - T_use) * (T_bake2 - T_use) / (k_eV * Tc**2 * T_use)
assert gap > 0 and abs(gap - gap_formula) < 1e-8


# Varying prefactor: overdamped mean first-passage time by quadrature
def ln_passage(T):
    Ps = stationary(T)[2]
    P = np.linspace(-2.5 * Ps, Ps, 14001)
    w = energy(P, T) / (k_eV * T)
    inner = cumulative_trapezoid(np.exp(-w), P, initial=0.0)
    keep = P >= -Ps
    outer = trapezoid(np.exp(w[keep]) * inner[keep], P[keep])
    return np.log(outer / (k_eV * T))


Ea_passage = slope(ln_passage, T_mid)
prefactor_shift = -kT * t / (1 - t)
# remaining difference: anharmonic correction of order Ea*(kT/U)^2
assert abs(Ea_passage - (Ea_mid + prefactor_shift)) < 3e-3
assert abs(Ea_passage - Ea_mid) > 1e-2


# With the Kramers form tau0 ~ 1/(Tc-T) the excess formally vanishes where
# U = kT/2. That form needs U >> kT, so the zero is an artifact: the mean
# first-passage time keeps a positive excess there.
def excess_varying(T):
    return slope(lambda s: ln_tau(s) - np.log(Tc - s), T) - barrier(T)


T_zero = brentq(excess_varying, 600, 890)
ratio_zero = barrier(T_zero) / (k_eV * T_zero)
assert abs(ratio_zero - 0.5) < 1e-3
T_10kT = brentq(lambda T: barrier(T) - 10 * k_eV * T, 300, 890)

# Opposing field
Ps_mid = stationary(T_mid)[2]
P_zero = stationary(0.0)[2]
U_field = barrier(T_mid, E_opp)
Ea_field = slope(lambda s: ln_tau(s, E_opp), T_mid)
dU_first = volume * Ps_mid * E_opp / q
dEa_first = volume * P_zero * E_opp / q * (1 - t / 2) / np.sqrt(1 - t)
# neglected second-order terms are a few meV
assert abs(U_mid - U_field - dU_first) < 5e-3
assert abs(Ea_mid - Ea_field - dEa_first) < 5e-3
assert Ea_field > U_field

# Energy of a complete wall around a sphere of the switching volume, scaling
# as (1-t)^(3/2). Only part of the wall exists at the hilltop, so this is an
# upper estimate of what the wall adds to the barrier and to the slope.
radius = (3 * volume / (4 * np.pi))**(1 / 3)
area = 4 * np.pi * radius**2


def wall(T):
    return wall_ref * area / q * ((Tc - T) / (Tc - T_ref))**1.5


U_wall = wall(T_mid)
Ea_wall = slope(lambda s: wall(s) / (k_eV * s), T_mid)
assert abs(Ea_wall - U_wall * (1 + t / 2) / (1 - t)) < 1e-4

# Other power laws of the barrier
for n in (0.5, 1.0, 3.0):
    s_n = slope(lambda s: U0 * (1 - s / Tc)**n / (k_eV * s), T_mid)
    u_n = U0 * (1 - t)**n
    assert abs(s_n / u_n - (1 + (n - 1) * t) / (1 - t)) < 1e-4 and s_n > u_n

# Spread of volumes and quantum crossover for a well frequency 1/tau0
spread_factor = np.exp(spread * U_mid / kT)
T_quantum = const.h / (2 * np.pi * const.k * tau0)
year = const.Julian_year

print(f"Curie temperature Tc: {Tc:.0f} K")
print(f"Barrier scale U0: {U0:.2f} eV")
print(f"Attempt time tau0: {tau0:.1e} s")
print(f"Polarization at {T_ref:.0f} K: {P_ref*100:.0f} uC/cm2")
print(f"Relative susceptibility at {T_ref:.0f} K: {chi_ref:.0f}")
print(f"Landau a0: {a0:.4e} V m/(C K)")
print(f"Landau b: {b:.4e} V m^5/C^3")
print(f"Switching volume: {volume*1e27:.3f} nm^3")
print(f"Edge of equal cube: {volume**(1/3)*1e9:.3f} nm")
print(f"Local temperature T: {T_mid:.0f} K")
print(f"T/Tc: {t:.4f}")
print(f"kT at T: {kT:.5f} eV")
print(f"Actual barrier U at T: {U_mid:.4f} eV")
print(f"Local Arrhenius slope Ea at T: {Ea_mid:.4f} eV")
print(f"Excess Ea-U at T: {Ea_mid-U_mid:.4f} eV")
print(f"Ratio Ea/U at T: {Ea_mid/U_mid:.4f}")
print(f"Temperature of largest excess (grid): {T_peak:.0f} K")
print(f"Largest excess: {excess_grid.max():.4f} eV")
print(f"Retention time at T: {np.exp(ln_tau(T_mid)):.3e} s")
print(f"Apparent attempt time at T: {np.exp(ln_tau_app):.2e} s")
print(f"log10 of overestimate if Ea used with tau0: {ln_mix/np.log(10):.2f}")
print(f"Retention time at bake {T_bake1:.0f} K: {np.exp(y1):.3e} s")
print(f"Retention time at bake {T_bake2:.0f} K: {np.exp(y2):.3e} s")
print(f"Two-bake slope: {Ea_two:.4f} eV")
print(f"Use temperature: {T_use:.0f} K")
print(f"Actual barrier at use temperature: {barrier(T_use):.4f} eV")
print(f"True life at use temperature: {np.exp(ln_tau(T_use)):.3e} s")
print(f"True life at use temperature: {np.exp(ln_tau(T_use))/year:.2f} years")
print(f"Extrapolated life: {np.exp(ln_line)/year:.2f} years")
print(f"Gap in ln tau: {gap:.4f}")
print(f"True/extrapolated life: {np.exp(gap):.3f}")
print(f"Prefactor shift of slope, formula: {prefactor_shift:.4f} eV")
print(f"Prefactor shift of slope, quadrature: {Ea_passage-Ea_mid:.4f} eV")
print(f"Formal zero of excess (artifact, Kramers prefactor invalid there): {T_zero:.1f} K")
print(f"U/kT there: {ratio_zero:.4f}")
print(f"U falls to 10 kT at: {T_10kT:.1f} K")
print(f"Opposing field: {E_opp/1e8:.2f} MV/cm")
print(f"Barrier at T in field: {U_field:.4f} eV")
print(f"Slope at T in field: {Ea_field:.4f} eV")
print(f"First-order barrier drop: {dU_first:.4f} eV")
print(f"First-order slope drop: {dEa_first:.4f} eV")
print(f"Wall energy assumed at {T_ref:.0f} K: {wall_ref*1e3:.0f} mJ/m2")
print(f"Area of sphere of switching volume: {area*1e18:.2f} nm^2")
print(f"Energy of complete wall at T (upper estimate of barrier increase): {U_wall:.3f} eV")
print(f"Slope increase at T if the wall is complete at the hilltop (upper estimate): {Ea_wall:.3f} eV")
print(f"Relative volume spread: {spread*100:.0f} %")
print(f"Life factor at T for that spread: {spread_factor:.2f}")
print(f"Quantum crossover temperature: {T_quantum:.2f} K")
print("all good")
```

Printed output:

```
Curie temperature Tc: 900 K
Barrier scale U0: 4.00 eV
Attempt time tau0: 1.0e-12 s
Polarization at 300 K: 50 uC/cm2
Relative susceptibility at 300 K: 45
Landau a0: 2.0915e+06 V m/(C K)
Landau b: 5.0196e+09 V m^5/C^3
Switching volume: 3.632 nm^3
Edge of equal cube: 1.537 nm
Local temperature T: 400 K
T/Tc: 0.4444
kT at T: 0.03447 eV
Actual barrier U at T: 1.2346 eV
Local Arrhenius slope Ea at T: 3.2099 eV
Excess Ea-U at T: 1.9753 eV
Ratio Ea/U at T: 2.6000
Temperature of largest excess (grid): 450 K
Largest excess: 2.0000 eV
Retention time at T: 3.588e+03 s
Apparent attempt time at T: 1.29e-37 s
log10 of overestimate if Ea used with tau0: 24.89
Retention time at bake 390 K: 3.965e+04 s
Retention time at bake 410 K: 3.754e+02 s
Two-bake slope: 3.2104 eV
Use temperature: 358 K
Actual barrier at use temperature: 1.4507 eV
True life at use temperature: 2.643e+08 s
True life at use temperature: 8.38 years
Extrapolated life: 6.42 years
Gap in ln tau: 0.2664
True/extrapolated life: 1.305
Prefactor shift of slope, formula: -0.0276 eV
Prefactor shift of slope, quadrature: -0.0286 eV
Formal zero of excess (artifact, Kramers prefactor invalid there): 815.6 K
U/kT there: 0.5000
U falls to 10 kT at: 581.5 K
Opposing field: 0.10 MV/cm
Barrier at T in field: 1.1327 eV
Slope at T in field: 3.0654 eV
First-order barrier drop: 0.1035 eV
First-order slope drop: 0.1448 eV
Wall energy assumed at 300 K: 30 mJ/m2
Area of sphere of switching volume: 11.43 nm^2
Energy of complete wall at T (upper estimate of barrier increase): 1.628 eV
Slope increase at T if the wall is complete at the hilltop (upper estimate): 3.581 eV
Relative volume spread: 5 %
Life factor at T for that spread: 5.99
Quantum crossover temperature: 7.64 K
all good
```
